Why thick polar GaN cannot keep its unscreened polarisation field

Take the polarisation field of gallium nitride to be a fixed material constant, and a one-micrometre crystal acquires 339 V between its faces. With the round parameters used below, the field is 3.39 MV/cm, and multiplying by the thickness seems to be all that remains. A band diagram drawn this way puts the valence band at one face hundreds of electronvolts above the conduction band at the other. It leaves filled states far above empty ones and calls the result equilibrium. Predictions of threshold voltage, surface charge and optical transition energy made from it fail with it.

**The belief and its appeal**

The belief is that spontaneous polarisation, being built into the crystal structure, maintains a uniform field P/ε however thick the crystal is. Much of this is sound. The polarisation does not wear out, the field of two wide charged planes does not depend on their separation, and a wide-gap insulator has few carriers of its own. In a thin enough layer the conclusion is even correct.

Consider a free-standing slab of thickness d, much wider than it is thick, with its faces normal to the polar axis. There is no applied field and no net charge. Let P be the magnitude of the effective polarisation at zero field, defined as the bound charge per area, +P on one face and −P on the other, when the faces are insulating and no further charge has been transferred. This definition matters because the formal bulk polarisation is fixed only up to a quantum that corresponds to moving whole electrons between faces.

The opposite sheets cancel each other's field outside the slab. Inside, the field F points from the positive face to the negative one, against the polarisation, and induces an opposing polarisation χε₀F. The total bound charge on the positive face is therefore P − χε₀F, and Gauss's law gives

ε₀F = P − χε₀F.

Collecting the terms in F, with ε = ε₀(1 + χ),

F₀ = P/ε.

The drop in electron energy across the slab is

Φ₀ = eF₀d.

No thickness limit has appeared, because no electron has yet been allowed to move between the faces.

**What electrons do with the drop**

Move N electrons per unit area from the negative face to the positive face. They leave N holes behind, so the sheet charges shrink to ±(P − eN) and the interior field becomes

F = (P − eN)/ε.

First neglect the thickness and kinetic energy of the two carrier layers. Each electron needs the gap energy Eg to pass from the valence to the conduction band, and gains the drop eFd by crossing the slab. Per unit area,

dU/dN = Eg − e(P − eN)d/ε.

Integration gives, apart from a constant,

U(N) = EgN + (P − eN)²d/(2ε).

The second derivative, e²d/ε, is positive, so there is one minimum for N ≥ 0. If eF₀d < Eg, the slope is already positive at N = 0 and nothing transfers. If eF₀d > Eg, the minimum lies where the slope vanishes, which means eFd = Eg. Hence, in this classical limit,

Φ = min(eF₀d, Eg),

and transfer starts at d = Eg/(eF₀) = εEg/(eP). Beyond that thickness the drop stays at Eg while the interior field falls as 1/d. The polarisation is still there; transferred charge compensates it.

**Why the limit is only roughly the gap**

The carriers have to fit into narrow layers at the faces, and this costs energy. I treat them with effective masses, impenetrable walls, mean-field (Hartree) electrostatics and zero temperature. Put the positive face at z = 0 and let w(z) be the conduction-band edge, so that dw/dz = eF(z). Electrons collect at z = 0 and holes at z = d. Let μe be the electron Fermi energy above the conduction edge at its face, and μh the corresponding hole energy at the other face, both counted positive.

The energy is now the kinetic energy of both layers, plus EgN, plus the field energy ∫εF²/2 dz. An added electron density δn changes the field by

δF(z) = −(e/ε)∫₀ᶻ δn(z′) dz′.

The field energy changes by ∫εFδF dz. Exchanging the order of integration gives

−∫ δn(z′) [e∫_z′ᵈ F dz] dz′ = −∫ δn(z′)[w(d) − w(z′)] dz′.

An electron at z′ thus contributes w(z′) − w(d). Write this as [w(z′) − w(0)] − Φ, where Φ = w(d) − w(0). The bracket, together with the kinetic energy, makes μe for an electron added at the Fermi level. A hole has the opposite charge and contributes w(d) − w(z′), which with its kinetic energy makes μh. Therefore

dU/dN = Eg + μe + μh − Φ.

At the minimum,

Φ = Eg + μe + μh.

This is the statement that both faces share one Fermi level. The potential and kinetic energies in each layer, measured from its own face, are not negative, so a clean slab that has transferred charge has a drop above Eg, not below it.

Gauss's law supplies the second relation. With electron density n and hole density p,

εF(z) = P − e∫₀ᶻ n dz′ + e∫₀ᶻ p dz′.

Let ze and zh be the mean depths of the carriers below their own faces. Integrating F over the slab, the electron term gives N(d − ze) and the hole term gives Nzh, so

Φ = eF₀d − e²N(d − ze − zh)/ε.

The two expressions for Φ together determine N for each thickness.

**Onset and a bound for every thickness**

At onset N is vanishingly small and each carrier sees a triangular well:

−(ħ²/2m)ψ″ + eF₀zψ = Eψ, with ψ(0) = 0.

Set ℓ = [ħ²/(2meF₀)]^(1/3) and ξ = z/ℓ − E/(eF₀ℓ). The equation becomes d²ψ/dξ² = ξψ, whose decaying solution is the Airy function Ai(ξ). The wall requires Ai[−E/(eF₀ℓ)] = 0. The first zero of Ai is at −2.338, so the lowest level is

A = 2.338 eF₀ℓ = 2.338[ħ²e²F₀²/(2m)]^(1/3).

Calling this Ae for electrons and Ah for holes, the quantum onset thickness is

dc = (Eg + Ae + Ah)/(eF₀).

Beyond onset the drop could in principle creep upward without limit. It does not. Within a layer, the carriers reduce the field, so the potential energy measured from the face is nowhere above eF₀z. By the variational principle, lowering the potential cannot raise the lowest level, and so E₁ ≤ A. The density of states of one spin-degenerate subband is m/(πħ²). If the lowest subband took all N carriers, the Fermi energy would be E₁ + πħ²N/m; further subbands can only lower it. Finally, the transferred charge cannot exceed the polarisation charge, so eN ≤ P: beyond that the interior field would reverse and pull carriers away from their faces. For each carrier type, then,

μ ≤ A + πħ²P/(em).

Adding the two layers,

Φ ≤ Eg + Ae + Ah + (πħ²P/e)(1/me + 1/mh).

The thickness d is absent from the right-hand side. The derivation takes the two layers to be well separated. Within this model it refutes the belief: the drop is bounded, so the mean field is at most that bound divided by ed.

**The number**

Take parameters in the rough regime of GaN: P = 3 μC/cm², relative permittivity 10, Eg = 3.4 eV, and masses of 0.2 for electrons and 1.5 for holes in units of the free-electron mass. Then P/e = 1.872 × 10¹³ cm⁻² and F₀ = 3.39 MV/cm, or 0.339 V/nm. The classical onset is

3.4 eV / (0.339 eV/nm) ≈ 10.0 nm.

The Airy levels are 0.654 eV and 0.334 eV, so the drop at the quantum onset is 3.4 + 0.654 + 0.334 = 4.388 eV, reached at 12.95 nm. The Fermi terms πħ²P/(em) are 0.224 eV and 0.030 eV. The upper bound is therefore 4.388 + 0.224 + 0.030 = 4.642 eV. This is a ceiling for the model, not its predicted drop.

The onset was tested by computing the energy of a slab containing both layers, with a trial transfer of 2 × 10¹¹ cm⁻². At a thickness 5% below dc the transfer raised the energy by 0.477 meV/nm²; at 5% above, it lowered the energy by 0.396 meV/nm².

Solving the two relations for Φ self-consistently gives:

15 nm: unscreened 5.08 eV, actual 4.40 eV
20 nm: unscreened 6.78 eV, actual 4.42 eV
50 nm: unscreened 16.94 eV, actual 4.46 eV
100 nm: unscreened 33.88 eV, actual 4.48 eV

At 50 nm, N is 1.450 × 10¹³ cm⁻², about 77% of P/e, and the interior field is 0.765 MV/cm. The common Fermi level gives

Φ = 3.4 + 0.748 + 0.316 = 4.46 eV.

Gauss's law gives the same answer. The transferred charge removes 3.39 − 0.765 ≈ 2.62 MV/cm, or 0.262 V/nm. The mean depths are 1.62 nm and 0.83 nm, so this reduction acts over 50 − 2.45 = 47.55 nm:

Φ ≈ 16.94 − 0.262 × 47.55 ≈ 4.5 eV.

As the slab thickens from 15 to 100 nm, μe rises from 0.671 to 0.760 eV, while μh falls slightly, from 0.330 to 0.315 eV. Two effects compete: screening lowers the level, and filling raises the Fermi energy. The filling term is 7.5 times smaller for the heavier holes, and for them screening wins. The sum μe + μh rises by only 0.07 eV.

The equilibrium condition was also tested at 20 nm, by varying N in the energy of the full slab. The derivative dU/dN at the predicted N was 0.10 meV, negligible beside the 4.42 eV drop, and the curvature was positive.

**Surface states can hold the drop below the gap**

Suppose the negative face has filled states at an energy a above the valence edge, and the positive face has empty states at b below the conduction edge, each with density Ns. Moving an electron between them costs

Ws = Eg − a − b.

Neglect confinement energies again. The first Ns electrons cost Ws each, and later ones, which must come from and go to the bands, cost Eg. Transfer continues while the drop exceeds the cost of the next electron. This gives four ranges:

1. If eF₀d < Ws, nothing transfers and Φ = eF₀d.
2. Above that, while states remain, Φ = Ws.
3. Once all Ns have transferred, the drop rises again as Φ = eF₀d − e²Nsd/ε.
4. When this reaches Eg, band carriers hold Φ at Eg.

In one line, for Ws < Eg,

Φ = min{eF₀d, max[Ws, min(eF₀d − e²Nsd/ε, Eg)]}.

If eNs ≥ P the states cannot run out, since they can compensate the whole polarisation charge.

Let a = b = 1.0 eV, so Ws = 1.4 eV and transfer starts at 1.4/0.339 ≈ 4.1 nm. With Ns = 3 × 10¹³ cm⁻², more than P/e, a 30 nm slab has a drop of 1.40 eV. With Ns = 1 × 10¹³ cm⁻², the states can cancel only 1/1.872 = 53% of the polarisation charge. At 12 nm they are exhausted and the drop is 1.89 eV; at 30 nm it has reached the classical band limit of 3.40 eV. With confinement included, that last limit would move up, but not as far as the clean-face value. The filled surface states leave only 47% of F₀ to confine the carriers, and the Airy levels scale as the field to the power 2/3, so the limit is about 3.4 + 0.6 = 4.0 eV.

Ions or molecules from outside are a different case. If they place compensating charge ∓σ on the faces, the drop before electron transfer is e(P − σ)d/ε. Their charge is set by the surroundings, so the gap does not determine it. The gap enters again if the remaining drop is large enough to move electrons.

**Equilibrium may be slow to arrive**

The result concerns electronic equilibrium. An insulator prepared out of equilibrium can hold a larger drop until its charge finds a path, and the time this takes is a separate question.

One path is tunnelling through the gap. Assume symmetric bands with mass m = 0.2 at both edges. At energy E from midgap, the decay constant κ inside the gap obeys

κ² = q²[1 − (2E/Eg)²], with q² = mEg/(2ħ²).

Close to a band edge, at a distance δ into the gap, the bracket is approximately 4δ/Eg and κ² ≈ 2mδ/ħ², as it should be. In a uniform field E = eFz, and the tunnelling probability is about exp(−S), where

S = 2∫κ dz = (2q/eF)∫ √[1 − (2E/Eg)²] dE.

The integral runs from −Eg/2 to Eg/2 and equals πEg/4, the area under a half-ellipse. Thus

S = πqEg/(2eF).

A wave number k parallel to the faces adds k² to κ². This replaces q by √(q² + k²) and widens the energy range by the factor √(1 + k²/q²), so S becomes S(1 + k²/q²). Summing over parallel states gives

∫ exp(−Sk²/q²) d²k/(2π)² = q²/(4πS).

Each parallel state supplies attempts at the rate 1/h per unit energy, for two spins, over the energy window eFd − Eg in which filled valence states face empty conduction states. The transfer rate per area is then

R = [2(eFd − Eg)/h][q²/(4πS)]exp(−S).

In the unscreened field S = 33.3, and a 50 nm slab starts to discharge at about 2.4 × 10¹³ cm⁻² s⁻¹, an estimate that is very sensitive to the parameters in S. At that rate it would transfer its equilibrium charge in 1.45/2.4 ≈ 0.6 s. But the field falls as charge moves, and S grows as 1/F. At the equilibrium interior field S would be 148. Following the discharge with eN = P − εF, so that dF/dt = −eR/ε, leaves a drop of about 10 eV after one year.

So this perfect 50 nm slab, cold and dark, with tunnelling as its sole path, is predicted to remain far above the equilibrium drop for a very long time. Direct thermal excitation does not rescue it at room temperature: the Boltzmann exponent Eg/kT is 132 at 300 K. It is 30 at 1300 K if the gap is held fixed, which makes hot growth a far more favourable time for charge to move. Light above the gap energy creates pairs that the field separates, and defects or surface charge can provide further paths. This metastability does not restore the belief, because a field that persists for want of a discharge path is not one that the polarisation sustains in equilibrium.

**How far to trust the clean-face value**

Several neglected effects can be sized for the 50 nm slab. The exchange energy at the Fermi wave number kF = √(2πN) of a strictly two-dimensional layer is −(2kF/π)e²/(4πε), or −0.087 eV per face. The finite thickness of the real layers weakens the exchange, and image charges at the free faces are left out, so this gives only the order of magnitude. The two-band dispersion used for tunnelling shifts the electron energy by about −⟨T²⟩/Eg = −0.035 eV, where T is the kinetic energy. Moving both walls outward by 0.25 nm changes the sum by −0.104 eV to first order, if the potential is held fixed and continued to the new walls. If the layers instead move with their walls in the surface field F₀, each Fermi energy, measured from the band edge at the original face, falls by about eF₀ × 0.25 nm = 0.085 eV, which changes the sum by −0.17 eV. Warming the hole layer to 300 K, with its subband level fixed, shifts its Fermi energy by −0.014 eV. A hole mass of 1.0 instead of 1.5 raises the hole Airy level from 0.334 to 0.382 eV. Together these suggest that the clean-face drop is uncertain by a few tenths of an electronvolt. They do not bring back a drop proportional to thickness.

**Beside real GaN**

The gap, permittivity, electron mass and polarisation used here are rough typical values for GaN; the single hole mass stands in for several coupled valence bands. The assumption that real crystals most readily break is that of clean faces without states in the gap. Reconstruction, oxidation and adsorbates can all supply states or charge, and in the example this moves the drop from about 4.5 eV to 1.4 eV. The levels chosen there are illustrative, not measured GaN levels. Real layers also contain dopants. A uniform ionised density Nd takes up a drop of Eg over a width W given by e²NdW²/(2ε) = Eg, so W = √[2εEg/(e²Nd)]. For 10¹⁶ cm⁻³ this is 613 nm, so in a micrometre-thick layer even the reduced interior field is not uniform. Moreover, the unscreened field is slightly above a rough breakdown field of 3 MV/cm, so avalanche may intervene before any slow discharge does.

For design, the full field P/ε may be used for a free-standing layer thinner than the onset set by its own faces, provided that doping and adsorbed charge are negligible beside P/e: about 13 nm for clean faces in this model, and about 4 nm with the surface levels chosen above. For a thicker layer in equilibrium, under the same conditions, the drop should be fixed first, from the band edges or from surface states that have not run out, and the mean field then follows from it. Where the surface states have run out but the drop has not yet reached the band limit, their charge fixes the field instead, at (P − eNs)/ε. For the one-micrometre crystal, the clean-face model replaces 339 eV by at most 4.64 eV. The remaining values are in the numerical output.

Computed results

```
Polarisation P (rough): 3.0 uC/cm2
Relative permittivity (rough): 10
Band gap (rough): 3.4 eV
Electron, hole mass (rough): 0.2, 1.5 m0
P/e: 1.872e+13 cm^-2
Unscreened field: 3.39 MV/cm
Unscreened drop at 1000 nm: 339 eV
Classical onset thickness: 10.03 nm
Airy level, electrons: 0.654 eV
Airy level, holes: 0.334 eV
Quantum onset thickness: 12.95 nm
Drop at quantum onset: 4.388 eV
Full-fill Fermi term, electrons: 0.224 eV
Full-fill Fermi term, holes: 0.030 eV
Upper bound on drop, any thickness: 4.642 eV
Energy change 5% below onset: 0.477 meV/nm2
Energy change 5% above onset: -0.396 meV/nm2
d=15 nm: unscreened drop 5.08 eV, actual 4.401 eV
  N 2.897e+12 cm^-2, inner field 2.864 MV/cm
  mu_e 0.671 eV, mu_h 0.330 eV
d=20 nm: unscreened drop 6.78 eV, actual 4.423 eV
  N 7.279e+12 cm^-2, inner field 2.071 MV/cm
  mu_e 0.699 eV, mu_h 0.324 eV
d=50 nm: unscreened drop 16.94 eV, actual 4.464 eV
  N 1.450e+13 cm^-2, inner field 0.765 MV/cm
  mu_e 0.748 eV, mu_h 0.316 eV
d=100 nm: unscreened drop 33.88 eV, actual 4.475 eV
  N 1.669e+13 cm^-2, inner field 0.367 MV/cm
  mu_e 0.760 eV, mu_h 0.315 eV
50 nm depths: electrons 1.62, holes 0.83 nm
20 nm full-slab Fermi mismatch: 0.11 meV
20 nm energy derivative dU/dN: 0.10 meV
Surface levels a, b: 1.0, 1.0 eV; Ws: 1.4 eV
Surface-state onset thickness: 4.13 nm
30 nm drop, 3e13 cm^-2 states: 1.40 eV
12 nm drop, 1e13 cm^-2 states: 1.89 eV
30 nm drop, 1e13 cm^-2 states: 3.40 eV
Exchange shift per face (2D estimate): -0.087 eV
Electron nonparabolicity shift: -0.035 eV
Both walls out by 0.25 nm, shift: -0.104 eV
Hole Fermi shift at 300 K: -0.014 eV
Hole Airy level for mass 1.0 m0: 0.382 eV
Depletion width at 1e16 cm^-3 doping: 613 nm
Field / rough breakdown field 3 MV/cm: 1.13
Eg/kT at 300 K: 132; at 1300 K: 30
Tunnelling exponent, unscreened: 33.3
Tunnelling exponent, 50 nm screened: 148
50 nm initial tunnel rate: 2.42e+13 cm^-2 s^-1
50 nm drop after 1 year, tunnelling only: 10.4 eV
```
